# Why a ballistic filament resists current without heating internally: a program that tests the result

```python
# Result under test: in an elastic two-reservoir conductor the energy current is
# the same at every cut, so the filament takes up no energy, while the electrodes
# receive the heats  Q_L = mu_L*I - J_E  and  Q_R = J_E - mu_R*I,  with sum V*I.
# Symbols (Hartree atomic units, spin factor 2 included):
#   I   electron number current from L to R;  J_E  energy current from L to R
#   V   mu_L - mu_R;  kT  thermal energy;  T(E)  transmission of one channel
# Model: a chain with site energies eps and hoppings -hop; leads have hopping T0.
import numpy as np
from scipy.constants import physical_constants as pc
from scipy.optimize import brentq
from scipy.special import expit

T0 = 0.1        # lead hopping
MU0 = -0.1      # mean electrochemical potential
KT = 0.001      # thermal energy
BIAS = 0.02     # mu_L - mu_R
SITES = 13      # filament sites
NARROW = 0.05   # hopping approached at the middle of the constriction
NODES, WEIGHTS = np.polynomial.legendre.leggauss(400)


def fermi(energy, mu, kt):
    return expit(-(energy - mu) / kt)


def chain(sites, narrow, bias, pad):
    """Site energies and hoppings: pad lead sites, filament, pad lead sites."""
    j = np.arange(1, sites + 1)
    ramp = bias / 2 - bias * j / (sites + 1)
    eps = np.concatenate([np.full(pad, bias / 2), ramp, np.full(pad, -bias / 2)])
    x = np.arange(sites + 1) + 0.5 - (sites + 1) / 2
    neck = T0 - (T0 - narrow) * np.cos(np.pi * x / (sites + 1)) ** 2
    lead = np.full(pad - 1, T0)
    return eps, np.concatenate([lead, neck, lead])


def scattering_states(eps, hop, energy, gamma=0.0):
    """Unit-flux states psi[energy, site, origin]; origin 0 = left, 1 = right."""
    n = len(eps)
    k_left = np.arccos((eps[0] - energy) / (2 * T0))
    k_right = np.arccos((eps[-1] - energy) / (2 * T0))
    v_left, v_right = 2 * T0 * np.sin(k_left), 2 * T0 * np.sin(k_right)
    a = np.zeros((len(energy), n, n), complex)
    i = np.arange(n)
    a[:, i, i] = energy[:, None] - eps[None, :]
    a[:, i[:-1], i[1:]] = hop
    a[:, i[1:], i[:-1]] = hop
    a[:, 0, 0] += T0 * np.exp(1j * k_left)
    a[:, -1, -1] += T0 * np.exp(1j * k_right)
    a[:, n // 2, n // 2] += 0.5j * gamma
    source = np.zeros((len(energy), n, 2), complex)
    source[:, 0, 0] = 1j * np.sqrt(v_left)
    source[:, -1, 1] = 1j * np.sqrt(v_right)
    psi = np.linalg.solve(a, source)
    return psi, v_right * np.abs(psi[:, -1, 0]) ** 2


def energy_grid(bias, kt):
    half = bias / 2 + 40 * kt
    return MU0 + half * NODES, half * WEIGHTS


def landauer(sites, narrow, bias, kt):
    """I, J_E, Q_L, Q_R from the transmission integrals."""
    energy, w = energy_grid(bias, kt)
    _, trans = scattering_states(*chain(sites, narrow, bias, 3), energy)
    window = fermi(energy, MU0 + bias / 2, kt) - fermi(energy, MU0 - bias / 2, kt)
    current = np.sum(w * trans * window) / np.pi
    j_e = np.sum(w * energy * trans * window) / np.pi
    q_l = np.sum(w * (MU0 + bias / 2 - energy) * trans * window) / np.pi
    q_r = np.sum(w * (energy - MU0 + bias / 2) * trans * window) / np.pi
    return current, j_e, q_l, q_r


amp = pc["atomic unit of current"][0]
hartree_joule = pc["Hartree energy"][0]
volt = pc["atomic unit of electric potential"][0]
watt = hartree_joule / pc["atomic unit of time"][0]
kelvin = hartree_joule / pc["Boltzmann constant"][0]
mu_l, mu_r = MU0 + BIAS / 2, MU0 - BIAS / 2

print(f"lead hopping {T0:.3f} Ha, mean potential mu0 {MU0:.3f} Ha")
print(f"thermal energy {KT:.4f} Ha = {KT * kelvin:.0f} K")
print(f"bias {BIAS:.3f} Ha = {BIAS * volt:.3f} V; filament sites {SITES}")

# Open filament: finite resistance, independent of length, equal heats
i_open, _, ql_open, qr_open = landauer(SITES, T0, BIAS, KT)
i_long = landauer(41, T0, BIAS, KT)[0]
assert abs(i_open * np.pi / BIAS - 1) < 1e-3
assert abs(i_long / i_open - 1) < 1e-3
assert abs(ql_open / (BIAS**2 / (2 * np.pi)) - 1) < 3e-3
assert abs(qr_open / (BIAS**2 / (2 * np.pi)) - 1) < 3e-3
print("OPEN FILAMENT")
print(f"current {i_open:.6e} a.u. = {i_open * amp * 1e6:.3f} uA")
print(f"resistance, 13 sites {BIAS / i_open:.5f} a.u. = "
      f"{BIAS / i_open * volt / amp / 1e3:.3f} kOhm")
print(f"resistance, 41 sites {BIAS / i_long:.5f} a.u.")
print(f"heat into L {ql_open:.5e} a.u., into R {qr_open:.5e} a.u.")
print(f"total power {BIAS * i_open:.5e} a.u. = {BIAS * i_open * watt * 1e6:.3f} uW")

# Constricted filament: local currents from the wave functions at every cut
i_con, je_con, ql_con, qr_con = landauer(SITES, NARROW, BIAS, KT)
eps, hop = chain(SITES, NARROW, BIAS, 3)
energy, w = energy_grid(BIAS, KT)
psi, _ = scattering_states(eps, hop, energy)
filling = np.stack([fermi(energy, mu_l, KT), fermi(energy, mu_r, KT)], axis=1)
number_flux, energy_flux, hopping_flux = [], [], []
for n in range(1, len(eps) - 1):
    here, following, before = psi[:, n], psi[:, n + 1], psi[:, n - 1]
    bond_action = -hop[n] * np.conj(following)
    particles = 2 * hop[n] * np.imag(np.conj(here) * following)
    total = 2 * np.imag(bond_action * (eps[n] * here - hop[n - 1] * before))
    hopping = 2 * np.imag(bond_action * (-hop[n - 1] * before))
    for store, flux in ((number_flux, particles), (energy_flux, total),
                        (hopping_flux, hopping)):
        store.append(np.sum(w[:, None] * filling * flux) / np.pi)
number_flux, energy_flux, hopping_flux = map(
    np.array, (number_flux, energy_flux, hopping_flux))
assert np.max(np.abs(number_flux / i_con - 1)) < 1e-8
assert np.max(np.abs(energy_flux / je_con - 1)) < 1e-8
field_work = hopping_flux[-1] - hopping_flux[0]
assert abs(field_work / (BIAS * i_con) - 1) < 1e-7
assert abs((ql_con + qr_con) / (BIAS * i_con) - 1) < 1e-10
kin_in = hopping_flux[0] + 2 * T0 * number_flux[0]
kin_out = hopping_flux[-1] + 2 * T0 * number_flux[-1]
sample = np.array([mu_r, MU0, mu_l])
t_sample = scattering_states(eps, hop, sample)[1]
print("CONSTRICTED FILAMENT")
print(f"smallest hopping {hop.min():.5f} Ha")
print("transmission at mu_R, mu0, mu_L: "
      + ", ".join(f"{value:.4f}" for value in t_sample))
print(f"current {i_con:.5e} a.u. = {i_con * amp * 1e6:.3f} uA")
print(f"resistance V/I {BIAS / i_con:.4f} a.u. = "
      f"{BIAS / i_con * volt / amp / 1e3:.2f} kOhm")
print(f"energy current {je_con:.5e} a.u.")
print(f"its largest relative change between cuts "
      f"{np.ptp(energy_flux) / abs(je_con):.0e}")
print(f"kinetic flux from band bottom: in {kin_in:.5e} a.u.")
print(f"kinetic flux from band bottom: out {kin_out:.5e} a.u.")
print(f"field work {field_work:.5e} a.u.; V*I {BIAS * i_con:.5e} a.u.")
print(f"heat into L {ql_con:.5e} a.u. = {ql_con * watt * 1e6:.3f} uW")
print(f"heat into R {qr_con:.5e} a.u. = {qr_con * watt * 1e6:.3f} uW")
print(f"share of heat in R {100 * qr_con / (BIAS * i_con):.2f} %")

# Real-time evolution of a closed chain, without scattering theory
PAD, START, STOP = 300, 800.0, 2400.0
assert STOP < 2 * PAD / (2 * T0)
eps, hop = chain(SITES, NARROW, BIAS, PAD)
h = np.diag(eps) - np.diag(hop, 1) - np.diag(hop, -1)
size = len(eps)
left, mid, right = slice(0, PAD), slice(PAD, PAD + SITES), slice(PAD + SITES, size)
rho = np.zeros_like(h)
for block, mu in ((left, mu_l), (mid, MU0), (right, mu_r)):
    levels, vectors = np.linalg.eigh(h[block, block])
    rho[block, block] = (vectors * fermi(levels, mu, KT)) @ vectors.T
observables = {}
for name, block in (("L", left), ("R", right)):
    count, part = np.zeros_like(h), np.zeros_like(h)
    count[block, block] = np.eye(PAD)
    part[block, block] = h[block, block]
    observables["N" + name], observables["E" + name] = count, part
observables["EF"] = h - observables["EL"] - observables["ER"]
levels, vectors = np.linalg.eigh(h)
rho_eig = vectors.T @ rho @ vectors
rate = {}
for name, operator in observables.items():
    product = rho_eig * (vectors.T @ operator @ vectors)
    values = []
    for time in (START, STOP):
        phase = np.exp(1j * levels * time)
        values.append(2 * np.real(np.conj(phase) @ product @ phase))
    rate[name] = (values[1] - values[0]) / (STOP - START)
ql_time = rate["EL"] - mu_l * rate["NL"]
qr_time = rate["ER"] - mu_r * rate["NR"]
assert abs(rate["NR"] / i_con - 1) < 0.01
assert abs(ql_time - ql_con) < 0.02 * BIAS * i_con
assert abs(qr_time - qr_con) < 0.02 * BIAS * i_con
assert abs(rate["EF"]) < 0.01 * BIAS * i_con
print("REAL-TIME CLOSED CHAIN")
print(f"sites per electrode {PAD}; time window {START:.0f} to {STOP:.0f} a.u.")
print(f"electron rate into R {rate['NR']:.5e} a.u.")
print(f"heat rate into L {ql_time:.5e} a.u., into R {qr_time:.5e} a.u.")
print(f"filament energy rate / (V*I) {rate['EF'] / (BIAS * i_con):.1e}")

# Second moment of the Fermi window, by quadrature
window = filling[:, 0] - filling[:, 1]
moment = np.sum(w * (energy - MU0) ** 2 * window)
moment_formula = BIAS**3 / 12 + np.pi**2 * KT**2 * BIAS / 3
assert abs(moment / moment_formula - 1) < 1e-9

# Small bias: the source electrode is cooled.  The formula assumes a linear T(E);
# its error falls with kT, hence the looser tolerance for the warmer case.
step = 1e-4
points = MU0 + step * np.array([-1.0, 0.0, 1.0])
t_points = scattering_states(*chain(SITES, NARROW, 0.0, 3), points)[1]
slope = (t_points[2] - t_points[0]) / (2 * step)
print("SMALL BIAS, CONSTRICTED FILAMENT")
print(f"T(mu0) {t_points[1]:.4f}, slope {slope:.3f} per Ha")
for kt, bias, tolerance in ((KT, 1e-4, 0.15), (KT / 4, 1e-4 / 16, 0.02)):
    i_s, _, ql_s, qr_s = landauer(SITES, NARROW, bias, kt)
    spread = bias**3 / 12 + np.pi**2 * kt**2 * bias / 3
    ql_formula = (t_points[1] * bias**2 / 2 - slope * spread) / np.pi
    assert ql_s < 0 < qr_s
    assert abs(ql_formula / ql_s - 1) < tolerance
    print(f"kT {kt:.2e} Ha, bias {bias:.3e} Ha, V*I {bias * i_s:.4e} a.u.")
    print(f"  heat into L {ql_s:.4e} a.u., linear-T formula {ql_formula:.4e} a.u.")
    print(f"  heat into R {qr_s:.4e} a.u.")

# Inelastic probe in the middle of the open filament: heat appears inside
speed = np.sqrt(4 * T0**2 - MU0**2)
f_l, f_r = filling[:, 0], filling[:, 1]
print("OPEN FILAMENT WITH INELASTIC PROBE")
print(f"local velocity {speed:.5f} sites per a.u. of time")
for gamma in (0.0, 0.05, 0.3):
    eps, hop = chain(SITES, T0, BIAS, 3)
    psi, direct = scattering_states(eps, hop, energy, gamma)
    to_probe = gamma * np.abs(psi[:, len(eps) // 2, :]) ** 2

    def probe_flux(mu):
        f_p = fermi(energy, mu, KT)
        return to_probe[:, 0] * (f_l - f_p) + to_probe[:, 1] * (f_r - f_p)

    mu_p = MU0
    if gamma > 0:
        mu_p = brentq(lambda mu: np.sum(w * probe_flux(mu)), mu_r, mu_l, xtol=1e-14)
    f_p = fermi(energy, mu_p, KT)
    leaving = direct * (f_l - f_r) + to_probe[:, 0] * (f_l - f_p)
    i_probe = np.sum(w * leaving) / np.pi
    q_inside = np.sum(w * (energy - mu_p) * probe_flux(mu_p)) / np.pi
    share = q_inside / (BIAS * i_probe)
    ratio = gamma / (2 * speed)
    share_formula = ratio / (2 * (1 + ratio))
    assert abs(share - share_formula) <= 0.02 * share_formula
    print(f"gamma {gamma:.2f} Ha: current {i_probe:.4e} a.u., inside share "
          f"{100 * share:.3f} %, formula {100 * share_formula:.3f} %")

print("done: every assertion held")
```

Running it gives:

```
lead hopping 0.100 Ha, mean potential mu0 -0.100 Ha
thermal energy 0.0010 Ha = 316 K
bias 0.020 Ha = 0.544 V; filament sites 13
OPEN FILAMENT
current 6.366060e-03 a.u. = 42.166 uA
resistance, 13 sites 3.14166 a.u. = 12.907 kOhm
resistance, 41 sites 3.14160 a.u.
heat into L 6.36601e-05 a.u., into R 6.36610e-05 a.u.
total power 1.27321e-04 a.u. = 22.948 uW
CONSTRICTED FILAMENT
smallest hopping 0.05063 Ha
transmission at mu_R, mu0, mu_L: 0.1212, 0.4844, 0.8695
current 3.11393e-03 a.u. = 20.625 uA
resistance V/I 6.4228 a.u. = 26.39 kOhm
energy current -3.02053e-04 a.u.
its largest relative change between cuts 7e-16
kinetic flux from band bottom: in 2.89593e-04 a.u.
kinetic flux from band bottom: out 3.51872e-04 a.u.
field work 6.22785e-05 a.u.; V*I 6.22785e-05 a.u.
heat into L 2.17997e-05 a.u. = 3.929 uW
heat into R 4.04788e-05 a.u. = 7.296 uW
share of heat in R 65.00 %
REAL-TIME CLOSED CHAIN
sites per electrode 300; time window 800 to 2400 a.u.
electron rate into R 3.11398e-03 a.u.
heat rate into L 2.18012e-05 a.u., into R 4.04795e-05 a.u.
filament energy rate / (V*I) -2.6e-05
SMALL BIAS, CONSTRICTED FILAMENT
T(mu0) 0.4855, slope 47.643 per Ha
kT 1.00e-03 Ha, bias 1.000e-04 Ha, V*I 1.5473e-09 a.u.
  heat into L -4.0349e-09 a.u., linear-T formula -4.2178e-09 a.u.
  heat into R 5.5823e-09 a.u.
kT 2.50e-04 Ha, bias 6.250e-06 Ha, V*I 6.0370e-12 a.u.
  heat into L -1.6423e-11 a.u., linear-T formula -1.6471e-11 a.u.
  heat into R 2.2460e-11 a.u.
OPEN FILAMENT WITH INELASTIC PROBE
local velocity 0.17321 sites per a.u. of time
gamma 0.00 Ha: current 6.3661e-03 a.u., inside share 0.000 %, formula 0.000 %
gamma 0.05 Ha: current 5.5621e-03 a.u., inside share 6.330 %, formula 6.307 %
gamma 0.30 Ha: current 3.4096e-03 a.u., inside share 23.255 %, formula 23.205 %
done: every assertion held
```
